Temperature-Dependent Biquadratic Coupling from Loose Spins Between Ferromagnetic Layers

Take two coupled ferromagnetic layers with no applied field and no magnetic anisotropy. If their coupling is described by a single term proportional to the cosine of their angle, a canted state cannot be predicted. The energy is then linear in the cosine, so its minimum lies at an end of the range: the layers are parallel or antiparallel. Adding a biquadratic term with a constant coefficient allows canting but brings a second error. In the example worked out below the coefficient falls by a factor of 90 between 10 K and 300 K, so a value taken from the cold sample is far too large at room temperature. Where paramagnetic spins between the layers cause the biquadratic coupling, their free energy supplies both the dependence on the angle and the change with temperature.

The model and the sign convention

Two ferromagnetic layers have magnetization directions m1 and m2, treated as classical unit vectors. The angle between them is θ, and

x = m1·m2 = cos θ.

The spacer holds n loose spins per unit area, each of length S. Atomic units are used in the algebra, so ħ = 1, and τ = k_B T is the thermal energy. One loose spin has the Hamiltonian

H = −(1/S) **S**·V,  V = U1 m1 + U2 m2.

The energies U1 and U2 are its exchange couplings to the two layers. A positive value favours alignment with that layer. The division by S makes U1 the energy gained by a fully aligned spin.

Three assumptions enter here. The loose spins do not interact with one another. They reach thermal equilibrium before the layers turn appreciably. The layers are stiff, so that one loose spin does not noticeably twist the magnetization near it. The ratio of U1 or U2 to τ may have any size.

The free energy per area is F(x). Its bilinear and biquadratic coefficients are defined by

F(x) ≈ E0 − J1 x + J2 x².

Positive J1 favours parallel layers, and positive J2 favours 90°. Since F is not a pure quadratic, a rule must fix the coefficients. Here the quadratic agrees with F at 0°, 90° and 180°:

F(1) = E0 − J1 + J2,
F(0) = E0,
F(−1) = E0 + J1 + J2.

Subtracting the first line from the third gives J1, and adding them gives J2:

J1 = [F(−1) − F(1)]/2,
J2 = [F(1) + F(−1)]/2 − F(0).

First derivation: the trace over the spins

The length of the vector V follows from its square:

U² = U1² + U2² + 2Px,  P = U1U2.

All dependence on the angle enters through U. With the quantization axis along V, the Hamiltonian is −(U/S) times the spin component on that axis. The levels are

E_m = −mU/S,  m = −S, −S+1, …, S.

Because the layers are fixed and the spins independent, the partition function of many spins is a product of single-spin factors Z. Its logarithm is a sum, so

F = nf,  f = −τ ln Z.

Write q = exp[U/(Sτ)]. The sum over levels is geometric:

Z = q^(−S) + … + q^S = [q^(S+1) − q^(−S)]/(q − 1).

Taking q^(1/2) out of numerator and denominator gives

Z = [q^(S+1/2) − q^(−S−1/2)]/[q^(1/2) − q^(−1/2)] = sinh a / sinh b,

a = (2S+1)U/(2Sτ),  b = U/(2Sτ).

Hence

f = −τ ln(sinh a / sinh b).

Let Z₀, Z₉₀ and Z₁₈₀ be Z at the three angles. The definition of J2 then gives

J2 = nτ[ln Z₉₀ − ½ ln Z₀ − ½ ln Z₁₈₀].

The sign of this difference can be settled for every temperature. The hyperbolic sine has the product form

sinh z = z ∏ₖ [1 + z²/(k²π²)],  k = 1, 2, 3, …

Since a = (2S+1)b, the factor with k = (2S+1)j in sinh a equals the factor with k = j in sinh b. These factors cancel, which leaves

ln Z = ln(2S+1) + Σ′ ln(1 + cₖU²),

cₖ = (2S+1)²/(4S²τ²k²π²).

The prime means that multiples of 2S+1 are omitted. Now U² is linear in x with slope 2P. Differentiating twice gives

d²f/dx² = 4P²τ Σ′ cₖ²/(1 + cₖU²)².

Every term is positive. For P ≠ 0 and τ > 0, f is therefore strictly convex in x, and its value at x = 0 lies below the average of its values at x = ±1. Within this model J2 is positive for every S and for either sign of U1U2.

The spin matrices give an independent check. Diagonalizing H for 100 random choices of couplings and temperature, with S from 1/2 to 5/2, reproduced the closed free energy within 10⁻¹⁰ of the energy unit used.

Second derivation: the work done against the torque

The same function can be found without a partition function. Hold m1 fixed and turn m2 slowly in their common plane. With m1 along the first axis,

m2 = (cos θ, sin θ),
V = (U1 + U2 cos θ, U2 sin θ).

Let p be the mean spin component along V divided by S. The mean spin vector divided by S is then pV/U. The work per unit angle is the thermal mean of ∂H/∂θ:

dw/dθ = −U2 (pV/U)·(−sin θ, cos θ).

In the scalar product the two terms containing U2 sin θ cos θ cancel, and −U1 sin θ remains. Thus

dw/dθ = P p sin θ / U.

Since dx = −sin θ dθ, and U² = U1² + U2² + 2Px implies U dU = P dx,

dw = −(Pp/U) dx = −p dU.

For slow isothermal rotation this work is the change of free energy. What remains is the polarization p.

Contact with a heat bath that obeys detailed balance makes the populations of neighbouring levels differ by the factor q. The mean of m is therefore Σ m q^m / Σ q^m. Multiply both sums by q^(1/2) − q^(−1/2) = 2 sinh b. The denominator telescopes to 2 sinh a. In the numerator the two end terms add to 2S cosh a, while each of the 2S intermediate powers has coefficient m − (m+1) = −1:

2 sinh b Σ m q^m = 2S cosh a − sinh(a−b)/sinh b.

The last fraction is the geometric sum of those 2S powers. It equals sinh a coth b − cosh a. Dividing by 2 sinh a gives the mean of m, and dividing by S gives

p = [(2S+1)/(2S)] coth a − [1/(2S)] coth b.

This is the Brillouin function B_S(U/τ). Because da/dU = (2S+1)/(2Sτ) and db/dU = 1/(2Sτ),

∫ p dU = τ ∫ (coth a da − coth b db) = τ ln(sinh a / sinh b).

The work −∫ p dU is thus the free energy of the first derivation, up to a constant that does not depend on the angle and drops out of J1 and J2.

The torque form shows where the biquadratic term comes from. Let U< and U> be the smaller and larger of the values of U at 0° and 180°, and U₉₀ the value at 90°. Then

J2 = (n/2)[∫ p dU from U< to U₉₀ − ∫ p dU from U₉₀ to U>].

Suppose the response were linear, p = χU with constant χ. The bracket would be (χ/2)(2U₉₀² − U<² − U>²). This vanishes because U₉₀² is the average of the other two squares. A linear paramagnet gives purely bilinear coupling. The biquadratic term measures the saturation of the spins: the polarization gained from a larger field is less than proportional.

The slope df/dx = −Pp/U can be differentiated once more, using dU/dx = P/U. With y = U/τ and p′ = dp/dy,

d²f/dx² = (P²/U³)(p − yp′).

This suggests another possible coefficient, half the curvature of F at 90°:

J2c = nP²(p − yp′)/(2U₉₀³).

J2 and J2c coincide if F is quadratic in x, but for the free energy found here they differ. A quoted biquadratic coefficient therefore needs its definition, above all for a cold sample.

The cold limit

When τ is far below the level spacing U/S at each of the three angles, only the lowest level counts and f → −U. If U1 and U2 are equal in size, U vanishes at one end. There f = −τ ln(2S+1), which also tends to zero, so the limit still holds. The end values add to

|U1 + U2| + |U1 − U2| = 2 max(|U1|, |U2|),

and therefore

J2 → n[√(U1² + U2²) − max(|U1|, |U2|)].

The coefficient stays finite and is of first order in the couplings.

The hot limit

For small z,

sinh z / z = 1 + z²/6 + z⁴/120 + …

The logarithm of this series has the fourth-order coefficient 1/120 − 1/72 = −1/180, so

ln(sinh z / z) = z²/6 − z⁴/180 + …

The differences needed are

a² − b² = (S+1)U²/(Sτ²),
a⁴ − b⁴ = (a² − b²)(a² + b²) = (S+1)(2S²+2S+1)U⁴/(2S³τ⁴).

Inserting them gives

f = −τ ln(2S+1) − (S+1)U²/(6Sτ) + (S+1)(2S²+2S+1)U⁴/(360S³τ³) + …

The term in U² contains 2Px, and the term in U⁴ contains 4P²x². Comparison with −J1x + J2x² yields

J1 → n(S+1)P/(3Sτ),
J2 → n(S+1)(2S²+2S+1)P²/(90S³τ³).

The next terms are smaller by a factor of order (U/τ)². At high temperature the bilinear part falls as 1/T and the biquadratic part as 1/T³, if n, U1 and U2 are held fixed. Scaling both couplings by a common factor changes the hot J2 by the fourth power of that factor.

When the layers actually cant

A positive J2 does not by itself produce a canted state. Let the layers also have a direct coupling energy −Jd x per area. Minus the slope of the total free energy is

D(x) = Jd + nP B_S(U/τ)/U.

Convexity makes D fall steadily with x. If D is positive at x = −1 and negative at x = 1, its single zero gives the equilibrium angle. If D ≤ 0 at x = −1 the layers are antiparallel, and if D ≥ 0 at x = 1 they are parallel. The temperature of entry into the antiparallel state follows from D(−1) = 0.

Without direct coupling, D has the sign of P everywhere. One population of identical spins then gives a collinear state despite its positive J2. Canting needs compensation of the bilinear part. Direct coupling of the opposite sign can supply it, and so can loose sites with opposite signs of P. For two equal populations that differ only in the sign of U2, the total is even and convex in x, so its minimum is at 90°. For sites at different depths, n times f is replaced by the sum of f over the sites in a unit area.

In the truncated form, canting requires |Jd + J1| < 2J2, and the angle obeys cos θ = (Jd + J1)/(2J2).

Worked example

Take S = 2, U1 = 12 meV and U2 = 8 meV, with 5% of the sites of an Fe(001) plane occupied by loose spins. With a rough lattice constant of 0.287 nm,

n = 0.05/0.287² = 0.607 nm⁻².

The direct coupling is held at Jd = −4 meV/nm². The energy U is 20 meV at 0°, 14.42 meV at 90° and 4 meV at 180°. The cold limit is

J2 = 0.607 × (14.42 − 12) = 1.47 meV/nm² = 0.24 mJ/m².

At 10 K the full value is 1.44 meV/nm². The small loss comes mainly from the antiparallel configuration, where the first excited level lies only U/S = 2 meV above the lowest; at the other two angles the gap is 7.2 and 10 meV. Adding the excited levels at 180° lowers f there by 0.089 meV. Half of this times n is 0.027 meV/nm², which accounts for the difference.

At 300 K, τ = 25.85 meV and P = 96 meV². The hot formula gives

J2 = 0.607 × (3 × 13/720) × 96²/25.85³ = 0.0175 meV/nm².

The full result is 0.0160 meV/nm², or 0.0026 mJ/m², so the hot formula is 9% too high relative to it. At 150 K the excess is 38%, and at 10 K the formula is too large by a factor of more than 300. For these inputs J2 fell at every step of a scan from 5 K to 600 K. No general proof of a steady fall has been given here.

The choice of definition matters in the cold. At 10 K, J2 is 1.44 meV/nm² but J2c is 0.93 meV/nm². The largest deviation of the three-point quadratic from F is then 0.54 meV/nm², or 38% of J2. At 300 K the two coefficients agree to about 0.1%.

The angle shows the consequence. At 10 K the truncated formula gives

cos θ = (−4 + 4.83)/(2 × 1.443) = 0.29,

hence 73°. The full free energy gives 89°. In the cold limit B_S = 1, and D = 0 requires U = 0.607 × 96/4 = 14.6 meV, close to the 14.42 meV found at 90°. At 77 K the full angle is 150°, while the truncated form already predicts 180°. The full model reaches the antiparallel state at 82 K. The loose spins favour parallel layers here, and their bilinear part weakens on heating until the fixed direct coupling wins.

Comparison with a real trilayer

Apart from the direct coupling, the inputs are meant for the regime of an epitaxial Fe/Ag/Fe trilayer with a silver spacer about 1 nm thick and stray iron atoms in it. The coverage and both exchange energies are round assumptions. The direct coupling corresponds to −0.64 mJ/m², which is strong for iron across silver, where roughly 0.1 mJ/m² or less is typical. With −0.1 mJ/m², about −0.6 meV/nm², and the other inputs unchanged, D(1) in the cold is −0.6 + 0.607 × 96/20 = 2.3 meV/nm², and the layers would be parallel. They would also be parallel at 300 K, so the canting in the example is not a prediction for such a trilayer. Of the neglected effects sized here, strong interaction between the loose spins changes the hot J2 most. At random 5% coverage, 1 − 0.95⁴ = 18.5% of the loose spins have an in-plane neighbour. If each of these belonged to a pair locked parallel by strong exchange, the pair would act as a spin 2S with couplings 2U1 and 2U2. J2 would rise by about 63% at 300 K but by only 0.2% at 10 K. Counting only pairs understates the hot effect: about 4% of the spins sit in clusters of three or more, and locking every cluster as a whole gives a rise of about 90% at 300 K, still 0.2% at 10 K. Both figures are estimates, since antiparallel pairs and finite exchange strength are ignored.

The equilibrium angle is also sensitive to the cubic anisotropy of the iron. For layers 5 nm thick and a rough anisotropy constant of 48 kJ/m³, the barrier is 0.37 meV/nm² per layer, nearly as large as J2 at 77 K. Including it changes the angle of lowest energy at 77 K from 150° to 180°, while at 10 K it stays near 90°. At 77 K a canted state at about 113.5° survives as a metastable minimum, 0.26 meV/nm² higher, so an observed angle can depend on the history of the sample. A fit of measured angles that omits this term would assign its effect to the coupling.

The other effects on J2 that were sized amount to roughly 14% or less for the inputs assumed. If the iron surface loses twice the estimated bulk fraction of its magnetization, 1.8% at 300 K, and U1 and U2 follow it, J2 drops by about 13%; the figure moves between 11% and 14% with the spin stiffness and magnon dispersion used. Local twisting of the layers near each loose spin is estimated to raise J2 by 4% at 10 K. This takes the tilt at a distance of one lattice constant from a point torque; the result varies inversely with that distance, so only its order of magnitude is meaningful. A single-spin anisotropy energy of +0.2 meV times S_z², with z normal to the film, raises J2 by 1.5% at 300 K. Screening of the loose spins by conduction electrons and their longer-range interactions are outside the model and have not been sized. The numerical output lists the remaining values.

What each derivation assumes

Both derivations need classical, stiff layers and loose spins that stay in equilibrium as the layers turn. If the layers move faster than the spins relax, the polarization lags behind V, and the torque is no longer the derivative of a free energy.

The trace needs the complete level scheme of a loose spin. In return it gives the free energy with its constant, and so the entropy, and it yields the product form that proves J2 > 0 for every S. It also carries over directly to a spin with anisotropy: the levels are then found numerically, and the same sum over Boltzmann factors is taken.

The work argument needs less knowledge of the spin. It uses a polarization that is parallel to V, depends only on the size of V, and is reversible. The levels enter only when p is identified with the Brillouin function. A measured magnetization curve of the loose moments could be inserted instead, provided that it meets these conditions and covers the range from U< to U>. In the example this range corresponds to fields of about 17 to 86 T for a g-factor of 2. For independent spins without anisotropy p depends only on U/τ, so a curve taken at a lower temperature and in proportionally lower fields can serve instead. J2 is then positive if p/U falls as U grows. With anisotropy the polarization is in general not parallel to V. The reduction to −p dU then fails, and the torque must be computed from the full mean spin vector. The term in S_z² considered above is an exception when both layers are magnetized in the film plane: by symmetry the polarization stays parallel to V and depends only on its size, so −p dU still holds with the changed p.

Computed results

```
loose spin S = 2; U1 = 12.0 meV, U2 = 8.0 meV
Fe lattice constant (rough) = 0.287 nm
site coverage = 5.0 %
loose-spin density n = 0.6070 nm^-2
direct coupling Jd = -4.00 meV/nm^2
field energy U at 0 deg = 20.000 meV
field energy U at 90 deg = 14.422 meV
field energy U at 180 deg = 4.000 meV
cold limit J2/n = 2.4222 meV
cold limit J2 = 1.4703 meV/nm^2 = 0.2356 mJ/m^2
Couplings in meV/nm^2; err = largest truncation error
T(K) kT(meV) J1 J2 J2curv J2hot err
10 0.862 4.8292 1.44343 0.93143 473.54594 0.54480
40 3.447 4.1161 0.88758 0.71087 7.39916 0.20237
77 6.635 3.1528 0.39989 0.37200 1.03727 0.04495
150 12.926 2.0069 0.10132 0.10025 0.14031 0.00393
300 25.852 1.0912 0.01604 0.01602 0.01754 0.00017
T(K) J2(mJ/m^2) angle_full(deg) angle_truncated(deg)
10 0.23126 88.75 73.31
40 0.14221 98.99 86.25
77 0.06407 150.30 180.00
150 0.01623 180.00 180.00
300 0.00257 180.00 180.00
antiparallel state begins at T = 81.71 K
Neglected effects, rough sizes:
loose spins with an in-plane neighbour = 18.5 %
locked pair / single J2 per spin, 10 K = 1.009; J2 change +0.2 %
locked pair / single J2 per spin, 300 K = 4.391; J2 change +62.9 %
spin anisotropy 0.2 meV, 10 K: J2 change +0.35 %
spin anisotropy 0.2 meV, 300 K: J2 change +1.49 %
Fe moment = 2.2 mu_B, spin stiffness = 2.8 meV nm^2
bulk magnetization loss at 300 K = 1.77 %
J2 change if surface loss is twice bulk = -12.9 %
layer exchange stiffness A = 130.3 meV/nm
torque per loose spin at 90 deg, 10 K = 6.656 meV
local layer tilt = 0.0142 rad; J2 change +4.0 %
Fe layer: 5.0 nm, K1 = 48 kJ/m^3
anisotropy barrier per layer = 0.374 meV/nm^2
angles with Fe anisotropy (deg) = 90, 94, 180, 180, 180
spacer = 1.0 nm, Fermi speed = 1.4e+06 m/s
spacer exchange kept at 300 K = 99.48 %
loose-spin Zeeman energy in 1 T = 0.232 meV
```
